# Hardy stress from momentum balance and the velocity in its kinetic term: a program that tests the result

```python
# Result under test: the Hardy local stress
#   sigma(x) = - sum_{i<j} f_ij (x) r_ij B_ij(x) - sum_i m_i u_i (x) u_i phi_i(x)
# obeys d(p)/dt + div(rho v v) = div(sigma), with u_i = v_i - v(x).
# phi: normalized Gaussian weight of width s; rho, p: weighted mass and momentum
# densities; v = p/rho; r_ij = x_i - x_j; f_ij: force on i assigned to j;
# B_ij: average of phi along the bond. (x) denotes the tensor product.
# Reduced units: length r0, energy eps, mass m0, time t0 = r0 sqrt(m0/eps).
import numpy as np
from scipy.special import erf
from scipy.integrate import quad

REP, P_EXP, HOP, Q_EXP = 0.2, 10.0, 1.0, 2.5
WIDTH = 0.5


def distances(pos):
    sep = pos[:, None, :] - pos[None, :, :]
    return sep, np.sqrt((sep**2).sum(-1)) + np.eye(len(pos))


def energy(pos):
    r = distances(pos)[1]
    off = 1.0 - np.eye(len(pos))
    repulsion = 0.5 * (off * REP * np.exp(-P_EXP * (r - 1))).sum()
    density = (off * np.exp(-2 * Q_EXP * (r - 1))).sum(1)
    return repulsion - HOP * np.sqrt(density).sum()


def pair_forces(pos):
    sep, r = distances(pos)
    off = 1.0 - np.eye(len(pos))
    overlap = off * np.exp(-2 * Q_EXP * (r - 1))
    inv = 1.0 / np.sqrt(overlap.sum(1))
    slope = (-P_EXP * REP * off * np.exp(-P_EXP * (r - 1))
             + HOP * Q_EXP * overlap * (inv[:, None] + inv[None, :]))
    return -(slope / r)[:, :, None] * sep


def weight(delta, s=WIDTH):
    return np.exp(-(delta**2).sum(-1) / (2*s*s)) / (2*np.pi*s*s)**1.5


def bond_function(x, xi, xj, s=WIDTH):
    bond = xi - xj
    length = np.sqrt((bond**2).sum(-1))
    along = ((x - xj) * bond).sum(-1) / length
    perp2 = ((x - xj)**2).sum(-1) - along**2
    ends = erf((length - along)/(np.sqrt(2)*s)) + erf(along/(np.sqrt(2)*s))
    return np.exp(-perp2/(2*s*s)) * ends / (4*np.pi*s*s*length)


def densities(x, pos, vel, mass, s=WIDTH):
    mw = mass * weight(pos - x, s)
    return mw.sum(), mw @ vel


def flow(x, pos, vel, mass, s=WIDTH):
    rho, mom = densities(x, pos, vel, mass, s)
    return mom / rho


def bond_stress(x, pos, forces):
    i, j = np.triu_indices(len(pos), 1)
    b = bond_function(x, pos[i], pos[j])
    return -np.einsum('k,ka,kb->ab', b, forces[i, j], pos[i] - pos[j])


def kinetic_tensor(x, pos, vel, mass, reference, s=WIDTH):
    rel = vel - reference
    return np.einsum('i,ia,ib->ab', mass * weight(pos - x, s), rel, rel)


def divergence(field, x, h=5e-3):
    total = 0.0
    for g in range(3):
        e = np.zeros(3)
        e[g] = h
        d = (8*(field(x+e) - field(x-e)) - (field(x+2*e) - field(x-2*e)))/(12*h)
        total = total + d[..., g]
    return total


def rk4_step(pos, vel, mass, dt):
    def acc(q):
        return pair_forces(q).sum(1) / mass[:, None]
    k1, a1 = vel, acc(pos)
    k2, a2 = vel + dt/2*a1, acc(pos + dt/2*k1)
    k3, a3 = vel + dt/2*a2, acc(pos + dt/2*k2)
    k4, a4 = vel + dt*a3, acc(pos + dt*k3)
    return pos + dt/6*(k1+2*k2+2*k3+k4), vel + dt/6*(a1+2*a2+2*a3+a4)


def convective_divergence(points, pos, vel, mass, s=WIDTH):
    # analytic div(rho v v), together with rho and v, at many points
    delta = pos[None] - points[:, None]
    mw = mass * weight(delta, s)
    rho = mw.sum(1)
    v = (mw @ vel) / rho[:, None]
    grad_rho = np.einsum('gi,gid->gd', mw, delta) / s**2
    grad_p = np.stack([np.einsum('gi,gid->gd', mw * vel[:, a], delta)
                       for a in range(3)], axis=1) / s**2
    div = (np.einsum('gad,gd->ga', grad_p, v)
           + v * np.einsum('gdd->g', grad_p)[:, None]
           - v * (v * grad_rho).sum(1)[:, None])
    return div, rho, v


def show(label, value, unit):
    arr = np.atleast_1d(value)
    print(f"{label}: " + " ".join(f"{a:.5f}" for a in arr) + f" {unit}")


STRESS, FORCE_DENS = "eps/r0^3", "eps/r0^4"
print("Reduced units: r0, eps, m0; t0 = r0 sqrt(m0/eps)")
show("Potential: repulsion A, hopping C", [REP, HOP], "eps")
show("Potential: exponents p, q", [P_EXP, Q_EXP], "1/r0")
show("Gaussian width s", WIDTH, "r0")

# ---- two atoms, field point at the bond centre ----
pos2 = np.array([[-0.5, 0, 0], [0.5, 0, 0]])
vel2 = np.array([[1.2, 0, 0], [0.8, 0, 0]])
mass2 = np.ones(2)
mid = np.zeros(3)
f2 = pair_forces(pos2)
phi2 = weight(pos2[0] - mid)
flow2 = flow(mid, pos2, vel2, mass2)
kin2 = kinetic_tensor(mid, pos2, vel2, mass2, flow2)[0, 0]
lab2 = kinetic_tensor(mid, pos2, vel2, mass2, 0.0)[0, 0]
bond2 = bond_stress(mid, pos2, f2)[0, 0]
assert abs(kin2 - phi2 * (vel2[0, 0] - vel2[1, 0])**2 / 2) < 1e-12
show("Two atoms (mass 1 m0): x positions", pos2[:, 0], "r0")
show("Two atoms: x velocities", vel2[:, 0], "r0/t0")
show("Two atoms: x force on left atom", f2[0, 1, 0], "eps/r0")
show("Two atoms: phi of each atom at centre", phi2, "1/r0^3")
show("Two atoms: B at centre", bond_function(mid, pos2[0], pos2[1]), "1/r0^3")
show("Two atoms: flow v_x at centre", flow2[0], "r0/t0")
show("Two atoms: bond stress xx", bond2, STRESS)
show("Two atoms: kinetic stress xx, relative", -kin2, STRESS)
show("Two atoms: kinetic stress xx, absolute", -lab2, STRESS)
show("Two atoms: total stress xx", bond2 - kin2, STRESS)

# ---- warm moving 13-atom cluster ----
rng = np.random.default_rng(7)
shell = [[a, b, 0] for a in (-1, 1) for b in (-1, 1)]
shell += [[a, 0, b] for a in (-1, 1) for b in (-1, 1)]
shell += [[0, a, b] for a in (-1, 1) for b in (-1, 1)]
pos = np.array([[0, 0, 0]] + shell) / np.sqrt(2)
pos = pos + 0.03 * rng.standard_normal(pos.shape)
n_atoms = len(pos)
mass = np.where(np.arange(n_atoms) % 2 == 0, 1.0, 1.5)
KT = 0.1
drift = np.array([1.0, 0.0, 0.0])
vel = drift + np.sqrt(KT / mass)[:, None] * rng.standard_normal(pos.shape)
forces = pair_forces(pos)

# pair forces must add up to minus the energy gradient
numeric = np.zeros_like(pos)
for i in range(n_atoms):
    for a in range(3):
        step = np.zeros_like(pos)
        step[i, a] = 1e-4
        numeric[i, a] = -(energy(pos + step) - energy(pos - step)) / 2e-4
force_error = np.abs(numeric - forces.sum(1)).max()
assert force_error < 1e-5
assert np.abs(forces + forces.transpose(1, 0, 2)).max() < 1e-12

# bond function: closed form against its definition, and its divergence
x0 = np.array([0.6, 0.3, 0.2])
xi, xj = pos[3], pos[8]
b_quad = quad(lambda t: weight(xj + t*(xi - xj) - x0), 0, 1, epsabs=1e-12)[0]
assert abs(b_quad - bond_function(x0, xi, xj)) < 1e-10
div_b = divergence(lambda x: (xi - xj) * bond_function(x, xi, xj), x0)
assert abs(div_b + weight(xi - x0) - weight(xj - x0)) < 1e-7

# momentum balance along the true trajectory
DT = 1e-3
states = {}
for sign in (1, -1):
    q, w = pos, vel
    for k in (1, 2):
        q, w = rk4_step(q, w, mass, sign * DT)
        states[sign * k] = (q, w)


def momentum_rate(x):
    m = {k: densities(x, q, w, mass)[1] for k, (q, w) in states.items()}
    return (8*(m[1] - m[-1]) - (m[2] - m[-2])) / (12*DT)


def rho_vv(x):
    rho, mom = densities(x, pos, vel, mass)
    return np.outer(mom, mom) / rho


def stress(x, velocities=vel):
    ref = flow(x, pos, velocities, mass)
    return (bond_stress(x, pos, forces)
            - kinetic_tensor(x, pos, velocities, mass, ref))


def stress_absolute(x, velocities=vel):
    return (bond_stress(x, pos, forces)
            - kinetic_tensor(x, pos, velocities, mass, 0.0))


flow_at_atoms = np.array([flow(q, pos, vel, mass) for q in pos])


def stress_atom_flow(x):
    return (bond_stress(x, pos, forces)
            - kinetic_tensor(x, pos, vel, mass, flow_at_atoms))


worst = 0.0
others = [[-0.4, 0.7, 0.1], [0.1, -0.2, 0.9], [1.1, -0.5, -0.3]]
for x in [x0] + [np.array(o) for o in others]:
    left = momentum_rate(x) + divergence(rho_vv, x)
    worst = max(worst, np.abs(left - divergence(stress, x)).max())
    miss = left - divergence(stress_absolute, x)
    exact_miss = convective_divergence(x[None], pos, vel, mass)[0][0]
    assert np.abs(miss - exact_miss).max() < 1e-5
    assert np.linalg.norm(miss) > 1e-3
    assert np.linalg.norm(left - divergence(stress_atom_flow, x)) > 1e-3
assert worst < 1e-5

rate0, conv0 = momentum_rate(x0), divergence(rho_vv, x0)
rho0, mom0 = densities(x0, pos, vel, mass)
v0 = mom0 / rho0
kin0 = kinetic_tensor(x0, pos, vel, mass, v0)
print(f"Cluster: {n_atoms} atoms, masses {mass.min()} and {mass.max()} m0")
show("Cluster: kT of sampled velocities", KT, "eps")
show("Cluster: imposed drift", drift, "r0/t0")
show("Field point x", x0, "r0")
show("Density rho", rho0, "m0/r0^3")
show("Flow v", v0, "r0/t0")
show("Bond stress xx yy zz", np.diag(bond_stress(x0, pos, forces)), STRESS)
show("Kinetic stress xx yy zz, relative", -np.diag(kin0), STRESS)
show("Total stress xx yy zz", np.diag(stress(x0)), STRESS)
show("Total stress xx yy zz, absolute velocities",
     np.diag(stress_absolute(x0)), STRESS)
show("dp/dt from trajectory", rate0, FORCE_DENS)
show("div(rho v v)", conv0, FORCE_DENS)
show("Left side, sum of both", rate0 + conv0, FORCE_DENS)
show("div sigma, flow at x", divergence(stress, x0), FORCE_DENS)
show("div sigma, absolute velocities",
     divergence(stress_absolute, x0), FORCE_DENS)
show("div sigma, flow at the atoms",
     divergence(stress_atom_flow, x0), FORCE_DENS)
print(f"Largest balance error, 4 points: {worst:.1e} {FORCE_DENS}")

# space integrals on a grid: virial sum and the necessity argument
H = 0.15
axis = np.arange(-30, 31) * H
grid = np.stack(np.meshgrid(axis, axis, axis, indexing='ij'), -1).reshape(-1, 3)
bond_trace, virial, norm_error = 0.0, 0.0, 0.0
for i in range(n_atoms):
    for j in range(i):
        b_int = bond_function(grid, pos[i], pos[j]).sum() * H**3
        norm_error = max(norm_error, abs(b_int - 1))
        dot = forces[i, j] @ (pos[i] - pos[j])
        bond_trace -= dot * b_int
virial = -(numeric * pos).sum()
assert norm_error < 1e-6
assert abs(bond_trace - virial) < 1e-3
div_grid, rho_grid, v_grid = convective_divergence(grid, pos, vel, mass)
moment = (grid * div_grid).sum() * H**3
flow_energy2 = (rho_grid * (v_grid**2).sum(1)).sum() * H**3
assert abs(moment + flow_energy2) < 1e-4 * flow_energy2
show("Space integral of bond stress trace", bond_trace, "eps")
show("Minus sum of x_i.f_i, numerical forces", virial, "eps")
show("Integral of x.div(rho v v)", moment, "eps")
show("Integral of rho v^2", flow_energy2, "eps")

# arbitrary reference velocity w: excess is rho (v-w)(v-w)
w_ref = np.array([0.4, -0.7, 0.2])
excess = kinetic_tensor(x0, pos, vel, mass, w_ref) - kin0
assert np.abs(excess - rho0 * np.outer(v0 - w_ref, v0 - w_ref)).max() < 1e-10

# change of observer
boost = np.array([3.0, 0.0, 0.0])
boosted = stress(x0, vel + boost)
boosted_abs = stress_absolute(x0, vel + boost)
assert np.abs(boosted - stress(x0)).max() < 1e-10
change = -rho0*(np.outer(v0, boost)+np.outer(boost, v0)+np.outer(boost, boost))
assert np.abs(boosted_abs - stress_absolute(x0) - change).max() < 1e-10
show("Added observer velocity c", boost, "r0/t0")
show("Stress xx after boost, relative", boosted[0, 0], STRESS)
show("Stress xx after boost, absolute", boosted_abs[0, 0], STRESS)

# thermal average of the kinetic term by sampling
phi = weight(pos - x0)
mw = mass * phi
samples = rng.standard_normal((100000, n_atoms)) * np.sqrt(KT / mass)
centre = samples @ mw / mw.sum()
k_samples = ((samples - centre[:, None])**2) @ mw
k_mean = k_samples.mean()
k_err = k_samples.std() / np.sqrt(len(k_samples))
k_formula = KT * (phi.sum() - (mass * phi**2).sum() / mw.sum())
k_naive = KT * phi.sum()
assert abs(k_mean - k_formula) < 5 * k_err
assert abs(k_mean - k_naive) > 20 * k_err
show("Thermal K_xx: sampled mean, standard error", [k_mean, k_err], STRESS)
show("Thermal K_xx: formula", k_formula, STRESS)
show("Thermal K_xx: kT times number density", k_naive, STRESS)

# cold uniform shear on a cubic lattice: kinetic term without temperature
SHEAR, WIDE = 0.3, 1.0
line = np.arange(-9, 10) * 1.0
sites = np.stack(np.meshgrid(line, line, line, indexing='ij'), -1).reshape(-1, 3)
shear_vel = np.zeros_like(sites)
shear_vel[:, 0] = SHEAR * sites[:, 1]
ones = np.ones(len(sites))
xs = np.array([0.2, 0.3, 0.1])
rho_s = densities(xs, sites, shear_vel, ones, WIDE)[0]
v_s = flow(xs, sites, shear_vel, ones, WIDE)
k_shear = kinetic_tensor(xs, sites, shear_vel, ones, v_s, WIDE)[0, 0]
k_shear_formula = rho_s * SHEAR**2 * WIDE**2
assert abs(k_shear - k_shear_formula) < 1e-5 * k_shear_formula
show("Cold shear: rate gamma", SHEAR, "1/t0")
show("Cold shear: lattice spacing, width s", [line[1] - line[0], WIDE], "r0")
show("Cold shear: K_xx from lattice sum", k_shear, STRESS)
show("Cold shear: rho gamma^2 s^2", k_shear_formula, STRESS)

print("finished without a failed check")
```

Printed output:

```
Reduced units: r0, eps, m0; t0 = r0 sqrt(m0/eps)
Potential: repulsion A, hopping C: 0.20000 1.00000 eps
Potential: exponents p, q: 10.00000 2.50000 1/r0
Gaussian width s: 0.50000 r0
Two atoms (mass 1 m0): x positions: -0.50000 0.50000 r0
Two atoms: x velocities: 1.20000 0.80000 r0/t0
Two atoms: x force on left atom: 3.00000 eps/r0
Two atoms: phi of each atom at centre: 0.30809 1/r0^3
Two atoms: B at centre: 0.43461 1/r0^3
Two atoms: flow v_x at centre: 1.00000 r0/t0
Two atoms: bond stress xx: 1.30384 eps/r0^3
Two atoms: kinetic stress xx, relative: -0.02465 eps/r0^3
Two atoms: kinetic stress xx, absolute: -0.64082 eps/r0^3
Two atoms: total stress xx: 1.27919 eps/r0^3
Cluster: 13 atoms, masses 1.0 and 1.5 m0
Cluster: kT of sampled velocities: 0.10000 eps
Cluster: imposed drift: 1.00000 0.00000 0.00000 r0/t0
Field point x: 0.60000 0.30000 0.20000 r0
Density rho: 1.22951 m0/r0^3
Flow v: 0.80307 -0.00006 0.04802 r0/t0
Bond stress xx yy zz: 0.05736 -0.11864 -0.14673 eps/r0^3
Kinetic stress xx yy zz, relative: -0.05497 -0.04250 -0.02804 eps/r0^3
Total stress xx yy zz: 0.00239 -0.16114 -0.17478 eps/r0^3
Total stress xx yy zz, absolute velocities: -0.79055 -0.16114 -0.17761 eps/r0^3
dp/dt from trajectory: 0.66857 0.35295 -0.00080 eps/r0^4
div(rho v v): -1.08258 -0.04153 0.00429 eps/r0^4
Left side, sum of both: -0.41402 0.31142 0.00348 eps/r0^4
div sigma, flow at x: -0.41402 0.31142 0.00348 eps/r0^4
div sigma, absolute velocities: 0.66857 0.35295 -0.00080 eps/r0^4
div sigma, flow at the atoms: -0.48422 0.21839 0.01993 eps/r0^4
Largest balance error, 4 points: 2.2e-09 eps/r0^4
Space integral of bond stress trace: 4.43453 eps
Minus sum of x_i.f_i, numerical forces: 4.43453 eps
Integral of x.div(rho v v): -13.85169 eps
Integral of rho v^2: 13.85169 eps
Added observer velocity c: 3.00000 0.00000 0.00000 r0/t0
Stress xx after boost, relative: 0.00239 eps/r0^3
Stress xx after boost, absolute: -17.78041 eps/r0^3
Thermal K_xx: sampled mean, standard error: 0.09243 0.00019 eps/r0^3
Thermal K_xx: formula: 0.09248 eps/r0^3
Thermal K_xx: kT times number density: 0.11385 eps/r0^3
Cold shear: rate gamma: 0.30000 1/t0
Cold shear: lattice spacing, width s: 1.00000 1.00000 r0
Cold shear: K_xx from lattice sum: 0.09000 eps/r0^3
Cold shear: rho gamma^2 s^2: 0.09000 eps/r0^3
finished without a failed check
```
